# Total Wire Length of a Recursive H-Tree Clock Network

## The problem

A clock signal enters a square region of side \(D\) at its centre and must reach \(N\) points, called leaves, along paths of equal length. An H-tree does this by repeating one shape.

In a square of side \(s\), draw a letter H centred on the square. Its crossbar is horizontal, and its four tips are the centres of the four quadrants. Each tip then serves as the centre of a smaller H, drawn in the same way in its own quadrant. After \(k\) levels of H's the construction stops, and the tips of the last level are the leaves. Every level multiplies the number of end points by four, so \(N=4^k\).

Treat the wires as lines without width, and count a wire shared by several paths once. Leave out the wire that brings the signal from the edge of the region to its centre, and any wiring beyond the leaves.

**(a)** Find the length of one H in a square of side \(s\).

**(b)** Find the total wire length \(L\) as a function of \(D\) and \(N\).

**(c)** Show that no wire has been counted twice, and examine the result for few leaves and for many.

**(d)** Find the length of the path from the centre to a leaf.

**(e)** A copper clock tree has \(D=10\) mm and \(k=4\). Its wires have a capacitance of 0.20 pF/mm and swing between 0 and 0.80 V once per cycle at 2.0 GHz. Find the total length, the wire capacitance and the power needed to switch it. Which omitted wiring matters most?

## Hints

**Hint 1.** Put the origin at the centre of the square and write down the coordinates of the four quadrant centres. The H has three straight bars.

**Hint 2.** From one level to the next, two things change: the number of H's and the size of each. Find the factor for each change, then multiply the factors.

**Hint 3.** To add a series in which each term is twice the one before, write the sum, write twice the sum below it, and subtract.

**Hint 4.** For part (c), ask which lines the wires of a large H lie on, and whether a smaller H can reach those lines.

**Hint 5.** A signal on its way to one leaf does not run through a whole H at each level. Trace which parts it uses.

**Hint 6.** For the power, find the charge that leaves the supply when a capacitance \(C\) is raised to the voltage \(V\). The supply delivers all of that charge at the voltage \(V\).

## Full solution

### (a) One H

With the origin at the centre, the square extends from \(-s/2\) to \(s/2\) in both directions. The quadrant centres are therefore at

\[
\left(\pm\frac{s}{4},\ \pm\frac{s}{4}\right).
\]

The two uprights lie at \(x=-s/4\) and \(x=s/4\). Each runs from \(y=-s/4\) to \(y=s/4\), so its length is \(s/2\). The crossbar joins the midpoints of the uprights, from \(x=-s/4\) to \(x=s/4\), and its length is also \(s/2\). The H therefore has length

\[
\ell(s)=\frac{s}{2}+2\cdot\frac{s}{2}=\frac{3s}{2}.
\]

### (b) The whole tree

Number the levels \(j=1,2,\dots,k\), starting with the largest H. Level 1 has one H, and each H has four tips on which the next level is built. Level \(j\) therefore has

\[
n_j=4^{\,j-1}
\]

H's. Each quadrant has half the side of its parent square, so an H of level \(j\) sits in a square of side

\[
s_j=\frac{D}{2^{\,j-1}}.
\]

The wire length in level \(j\) is the number of H's times the length of each:

\[
L_j=n_j\,\ell(s_j)=4^{\,j-1}\cdot\frac32\cdot\frac{D}{2^{\,j-1}}
=\frac{3D}{2}\,2^{\,j-1}.
\]

The last step uses \(4^{j-1}/2^{j-1}=2^{j-1}\). Four times as many H's, each half as large, need twice as much wire. Each level therefore has double the length of the level before it.

The total is

\[
L=\sum_{j=1}^{k}L_j=\frac{3D}{2}\,S,\qquad
S=1+2+4+\dots+2^{k-1}.
\]

Doubling \(S\) gives

\[
2S=2+4+\dots+2^{k-1}+2^k.
\]

When \(S\) is subtracted from \(2S\), all terms from 2 to \(2^{k-1}\) cancel. What remains is \(2^k\) from the second sum and \(-1\) from the first:

\[
S=2S-S=2^k-1.
\]

Since \(N=4^k=(2^k)^2\), we have \(2^k=\sqrt N\), and so

\[
\boxed{L=\frac{3D}{2}\left(\sqrt N-1\right)}
\]

for \(N=1,4,16,64,\dots\)

### (c) Double counting and limits

**No wire is counted twice.** Take an H in a square of side \(s\). Its crossbar lies on the horizontal midline of the square, which is a boundary between quadrants. The smaller H's cannot reach that line. The tree inside a quadrant of side \(s/2\) extends from the quadrant's centre, in each direction, by

\[
\frac{s}{8}+\frac{s}{16}+\dots<\frac{s}{4},
\]

and so stays strictly inside the quadrant.

The upright at \(x=s/4\) does enter the two right-hand quadrants. In each of them it runs along the quadrant's vertical midline and stops at the centre. There it meets the crossbar of the next H at one point, which is the intended connection. The uprights of that next H are displaced sideways by \(s/8\). All later H's lie strictly inside the quadrants of the quadrant, so they do not touch its midline. The same holds on the left. Wires thus meet at their connection points and nowhere else, and \(L\) is the length of wire really drawn.

**Few leaves.** For \(N=1\) the centre is itself the leaf, and the formula gives \(L=0\). For \(N=4\) it gives \(3D/2\), the length of a single H.

**Many leaves in a fixed square.** For large \(N\), \(L\approx(3D/2)\sqrt N\). Adding one level quadruples the number of leaves. The new length is

\[
\frac{3D}{2}\left(2\sqrt N-1\right)=2L+\frac{3D}{2},
\]

which for large \(N\) is a little more than twice the old one.

**Many leaves at a fixed spacing.** Suppose instead that the region grows while the distance \(p=D/\sqrt N\) between neighbouring leaves stays the same. Substituting \(D=p\sqrt N\) gives

\[
L=\frac{3p}{2}\left(N-\sqrt N\right).
\]

The length is now nearly proportional to \(N\), and the wire per leaf approaches \(3p/2\) from below. The square-root law therefore belongs to a region of fixed size.

**A rectangle.** If the region has width \(D_x\) and height \(D_y\), the first H has length \(D_x/2+2(D_y/2)=D_x/2+D_y\). Both dimensions still halve at each level, so the sum over levels is unchanged:

\[
L=\left(\frac{D_x}{2}+D_y\right)\left(\sqrt N-1\right).
\]

The height counts twice as much as the width because there are two uprights and one crossbar. With this construction, less wire is needed if the crossbars run along the longer side.

### (d) The path to one leaf

At level \(j\) the signal starts at the centre of an H. It travels along half of the crossbar, a distance \(s_j/4\), and then along half of one upright, another \(s_j/4\). This adds

\[
\frac{s_j}{4}+\frac{s_j}{4}=\frac{s_j}{2}=\frac{D}{2^{\,j}}
\]

to the path, whichever tip is chosen. All leaves are therefore equally far from the centre, at the distance

\[
P=D\left(\frac12+\frac14+\dots+\frac1{2^k}\right).
\]

Call the bracket \(Q\). Then \(2Q=1+\frac12+\dots+\frac{1}{2^{k-1}}\), and subtracting \(Q\) leaves \(Q=1-1/2^k\). Hence

\[
P=D\left(1-\frac{1}{\sqrt N}\right).
\]

The path never reaches the length \(D\), however many levels are added, while the total length grows without limit. The total length sets the capacitance that must be charged. The path length is the distance one signal travels.

### (e) The copper clock tree

For \(k=4\) there are \(N=256\) leaves and \(\sqrt N=16\). The four levels contain 15, 30, 60 and 120 mm of wire. The formula gives the same total as their sum:

\[
L=\frac{3\times10\ \text{mm}}{2}\,(16-1)=225\ \text{mm}=0.225\ \text{m}.
\]

The last level holds \(120/225=53\,\%\) of the wire. The path to each leaf is \(10\,(1-1/16)=9.4\) mm.

As a separate check of the formula, trees with \(k=0\) to 6 were drawn on a lattice and their distinct unit edges counted. For \(D=10\) mm the counts correspond to 0, 15, 45, 105, 225, 465 and 945 mm, in agreement with the formula. These values appear in the numerical output.

The wire capacitance is

\[
C=0.20\ \text{pF/mm}\times225\ \text{mm}=45\ \text{pF}.
\]

In each cycle the supply delivers the charge \(CV\) at the voltage \(V\), and therefore the energy \(CV^2\). When the wire is fully charged, half of this energy is stored in it and half has become heat. The stored half becomes heat when the wire is discharged. Per cycle,

\[
CV^2=45\ \text{pF}\times(0.80\ \text{V})^2=28.8\ \text{pJ},
\]

and at 2.0 GHz the power is

\[
fCV^2=2.0\ \text{GHz}\times28.8\ \text{pJ}=58\ \text{mW}.
\]

This assumes that every wire completes its full swing in each cycle. Variation 2 shows what that requires.

**What was left out.** Three omissions are small:

- A straight feed from the top or bottom edge to the centre adds \(D/2=5\) mm, or 2.2 % of \(L\).
- The tree has \(3(1+4+16+64)=255\) straight bars. For wires 1 µm wide, the length of a bar is uncertain by at most about half a width at each end. This makes 0.26 mm in all, or 0.11 % of \(L\).
- If each leaf drives an input of 20 fF, the leaves add 5.1 pF, or 11 % of the wire capacitance.

The wiring beyond the leaves is not small. Each leaf serves a cell of side \(10/16=0.625\) mm. Suppose the cell contains 64 flip-flops in an 8 by 8 array, with a spacing of \(0.625/8\) mm. Joining 64 points into one tree by links between neighbours takes 63 links. For all cells together the length is

\[
256\times63\times\frac{0.625\ \text{mm}}{8}=1260\ \text{mm},
\]

which is 5.6 times the H-tree itself. The short connection from each leaf to its array is not included.

**Comparison with real chips.** The capacitance, voltage, frequency and wire size are round values, roughly typical of upper-level copper wiring on a logic chip. The 64 flip-flops per cell are an assumption, and dense logic can have many more. The largest of the omissions estimated here is the clock wiring beyond the leaves. With the array assumed here, the H-tree and the wiring inside the arrays together measure \(225+1260=1485\) mm, which is 6.6 times \(L\). If the local wires had the same capacitance per length, the wire power would rise by the same factor. Real floor plans also contain blocks that force wires to detour, so their trees depart from the regular pattern. The formula gives the length of the regular global tree, and should not be quoted as the length of the whole clock network.

## Variation 1: the price of equal paths

**Question.** Suppose the same \(N\) leaves are joined by a tree whose links run directly from leaf to leaf, along horizontal and vertical lines, with no added junctions. How short can it be, and how does the H-tree compare?

**Solution.** A tree that joins \(N\) points has \(N-1\) links. Neighbouring leaves are \(D/\sqrt N\) apart, and no two leaves are closer, so the length is at least \((N-1)D/\sqrt N\). This value can be reached: join all the neighbours within each row, then join the rows through the first column. The shortest length is therefore

\[
L_{\text{min}}=\frac{(N-1)D}{\sqrt N}.
\]

To form the ratio, factor \(N-1=(\sqrt N-1)(\sqrt N+1)\). The factor \(\sqrt N-1\) then cancels:

\[
\frac{L}{L_{\text{min}}}
=\frac{\frac{3D}{2}(\sqrt N-1)\sqrt N}{(\sqrt N-1)(\sqrt N+1)D}
=\frac32\,\frac{\sqrt N}{\sqrt N+1}.
\]

The ratio is 1.00 for 4 leaves, 1.20 for 16, 1.33 for 64 and 1.41 for 256. A numerical search for the shortest spanning tree gave these same ratios. For large \(N\) the ratio approaches 3/2, so the H-tree uses less than 50 % more wire than this competitor.

The extra wire pays for equal paths. In the leaf-to-leaf tree, consider a link that does not have the driving point in its interior. The signal reaches one end of the link through the other, so the two leaves differ in path length by the whole link. At most one link can have the driving point in its interior, so with four or more leaves some paths must be unequal.

The comparison is limited to horizontal and vertical wires that run from leaf to leaf. If slanting wires and junctions away from the leaves are both allowed, and equal paths are not required, a tree can be shorter than \(L_{\text{min}}\). For example, four leaves at the corners of a square of side \(p\) can be joined through two added junctions by four slanting wires of length \(p/\sqrt3\) and one middle wire of length \(p-p/\sqrt3\). The total is \((1+\sqrt3)\,p=2.73\,p\), instead of \(3p\).

## Variation 2: does the signal arrive in time?

**Question.** The wires of part (e) are 1 µm wide and 1 µm thick, with a resistivity of 2.0 µΩ cm. Their resistance per length is then \(r=20\) Ω/mm, and their capacitance per length is \(c=0.20\) pF/mm. An ideal driver at the centre steps from 0 to \(V\). Estimate the delay at a leaf if the tree contains no repeaters, that is, no amplifiers along the way.

**Solution.** Let \(v(t)\) be the leaf voltage. A useful measure of the delay is the Elmore delay,

\[
T=\int_0^\infty\left(1-\frac{v(t)}{V}\right)dt .
\]

The difference \(V-v\) is the sum of the voltage drops along the path. A short piece \(dx\) of the path has resistance \(r\,dx\) and carries the current that charges all wire beyond it. If the length of that wire is \(w\), the time integral of the current is the final charge \(cwV\). The piece therefore contributes \(rcw\,dx\) to \(T\).

For a straight section of length \(a\) with a further length \(W\) attached to its far end, \(w=a-x+W\), and the contribution is

\[
rc\int_0^a(a-x+W)\,dx=rc\,a\left(\frac a2+W\right).
\]

At level \(j\) the path has two such sections, each of length \(a_j=s_j/4=D/2^{\,j+1}\). Let \(B_j\) be the wire length attached to one tip of this level. It is a complete H-tree with \(k-j\) levels in a square of side \(D/2^j\), so the boxed formula gives

\[
B_j=\frac32\,\frac{D}{2^j}\left(2^{k-j}-1\right).
\]

Beyond the half crossbar lie two half uprights and two tips, so \(W=2a_j+2B_j\). Beyond the half upright lies one tip, so \(W=B_j\). Together they contribute

\[
rc\,a_j\left(\frac{a_j}{2}+2a_j+2B_j+\frac{a_j}{2}+B_j\right)=3rc\,a_j(a_j+B_j),
\]

and the delay is

\[
T=3rc\sum_{j=1}^{k}a_j(a_j+B_j).
\]

For the example, \(a_j=2.5,\ 1.25,\ 0.625,\ 0.3125\) mm and \(B_j=52.5,\ 11.25,\ 1.875,\ 0\) mm. The four terms \(3a_j(a_j+B_j)\) are 412.5, 46.9, 4.7 and 0.3 mm², with sum 464.4 mm². Since \(rc=20\times0.20=4.0\) ps/mm²,

\[
T=4.0\ \text{ps/mm}^2\times464.4\ \text{mm}^2\approx1.86\ \text{ns}.
\]

A direct solution of the resistor–capacitor network for the whole tree gives the same delay at all 256 leaves. The first level supplies \(412.5/464.4=89\,\%\) of it, because its two sections are the longest on the path and also carry the current for the most wire: about half of the tree is fed through each half of the first crossbar, and about a quarter through each half upright.

The clock period is 0.50 ns, so the Elmore delay is 3.7 periods. If the clock is high for half of each period, the driver has 0.25 ns to raise the leaf. The integrand of \(T\) is at most 1, so at most 0.25 ns of the 1.86 ns can accumulate in that time. Most of the settling is still to come when the driver reverses. With these wires and this frequency the tree needs repeaters, or another change that greatly lowers the delay, before every wire can make its full swing. The 58 mW of part (e) applies to the wires of a tree so improved, provided that their total capacitance is still 45 pF, and does not include the power used by the repeaters themselves.

**Limits of the estimate.** With the temperature coefficient of pure bulk copper, 0.0039 per kelvin, heating the wires by 80 K raises the delay to 2.4 ns. The rise is somewhat smaller if part of the resistivity comes from impurities or the small wire size and does not change with temperature. The skin depth is 1.6 µm at 2 GHz and 0.71 µm at the fifth harmonic. Both exceed the 0.5 µm from the surface to the middle of the wire, so a uniform current is a fair first approximation. Inductance is a more serious omission. For a rough value of 0.5 nH/mm, the inductive reactance is 0.31 of the resistance at 2 GHz and 1.6 times the resistance at the fifth harmonic. A model with resistance and capacitance alone shows that the tree without repeaters is too slow, but it can be inadequate for the shape of fast clock edges on short wire sections between repeaters.

## Calculated quantities

```
side of square D: 10.0 mm
drawn tree k=0, N=1: length 0.0 mm
drawn tree k=1, N=4: length 15.0 mm
drawn tree k=2, N=16: length 45.0 mm
drawn tree k=3, N=64: length 105.0 mm
drawn tree k=4, N=256: length 225.0 mm
drawn tree k=5, N=1024: length 465.0 mm
drawn tree k=6, N=4096: length 945.0 mm
H-tree / shortest spanning tree, N=4: 1.000
H-tree / shortest spanning tree, N=16: 1.200
H-tree / shortest spanning tree, N=64: 1.333
H-tree / shortest spanning tree, N=256: 1.412
example: levels k = 4, leaves N = 256
wire in level 1: 15.0 mm
wire in level 2: 30.0 mm
wire in level 3: 60.0 mm
wire in level 4: 120.0 mm
total length from formula: 225.0 mm = 0.225 m
share of last level: 53.3 %
root-to-leaf path: 9.375 mm
input capacitance per length: 0.20 pF/mm
input voltage: 0.80 V
input clock frequency: 2.0 GHz
wire capacitance: 45.0 pF
energy drawn per cycle: 28.8 pJ
wire switching power: 57.6 mW
input wire width, thickness: 1.0, 1.0 um
input resistivity: 2.0 uohm cm
resistance per length: 20.0 ohm/mm
Elmore delay without repeaters: 1.857 ns
clock period: 0.500 ns
delay / period: 3.71
input temperature coefficient: 0.0039 1/K
input temperature rise: 80 K
Elmore delay when hot: 2.437 ns
edge feed: 5.0 mm, 2.2 % of tree
number of straight bars: 255
one width per bar: 0.255 mm, 0.11 % of tree
input capacitance of one leaf: 20 fF
all leaf inputs: 5.12 pF, 11.4 % of wire
cell side: 0.625 mm
flip-flops per cell: 64
local wiring, all cells: 1260 mm, 5.60 x tree
skin depth at clock frequency: 1.59 um
skin depth at fifth harmonic: 0.71 um
input inductance per length: 0.5 nH/mm
reactance / resistance at clock frequency: 0.31
reactance / resistance at fifth harmonic: 1.57
```
